# The folded-acoustic triplet of a GaAs/AlAs superlattice in pump-probe reflection

## Problem

A superlattice has $N=130$ periods, each a 5 nm GaAs well (A) followed by a 3 nm AlAs barrier (B). The first well ends at a free surface, and the last barrier lies on a GaAs substrate. Use these rough typical values:

| | density (g/cm³) | sound velocity (nm/ps) | refractive index |
|---|---|---|---|
| GaAs | 5.3 | 4.7 | 3.7 |
| AlAs | 3.8 | 5.7 | 3.0 |

A short 590 nm pump pulse is absorbed in the wells. It creates there a step-like stress that decays with depth over $\ell=300$ nm. The reflectivity change of an 800 nm probe is recorded for 240 ps. Treat the layers as elastic continua, the probe as unabsorbed, and its photoelastic response as confined to the wells.

1. Find the acoustic dispersion relation, and the first folded zone-centre mode that a uniform pump can drive.
2. Find the folded modes at $q=2k$, where $k$ is the probe wavevector inside the stack.
3. Consider this assignment: the central line of the triplet comes from generation near the zone centre, the side lines from detection at $2k$. In what sense is it true?
4. Compare the result with the response of the finite stack, and state when the assignment fails.

## Solution

### 1. Dispersion and the driven zone-centre mode

At angular frequency $\omega=2\pi f$, a layer of thickness $h$ and impedance $Z=\rho v$ carries the displacement $u$ and the stress $s=\rho v^2\,\partial_z u$. With $\theta=\omega h/v$, the wave equation in the layer gives

$$\begin{pmatrix}u\\ s\end{pmatrix}_{z+h}=\begin{pmatrix}\cos\theta&\sin\theta/(Z\omega)\\-Z\omega\sin\theta&\cos\theta\end{pmatrix}\begin{pmatrix}u\\ s\end{pmatrix}_{z}.$$

Both $u$ and $s$ are continuous at interfaces, so the matrix of a period is the product $M_BM_A$. Its determinant is 1 and its eigenvalues are $e^{\pm iqd}$, so its trace is $2\cos qd$. Let $a=\omega d_A/v_A$, $b=\omega d_B/v_B$ and $\zeta=Z_A/Z_B$. The diagonal elements of the product are $\cos a\cos b-\zeta\sin a\sin b$ and $\cos a\cos b-\zeta^{-1}\sin a\sin b$. Half their sum is

$$\cos qd=\cos a\cos b-\tfrac12\left(\zeta+\zeta^{-1}\right)\sin a\sin b. \tag{1}$$

At $q=0$ the modes have definite parity about the layer centres. For even strain, $u=\sin(\omega z/v_A)$ in the well, with $z$ measured from its centre, and $u=\beta\sin[\omega(z-z_B)/v_B]$ in the barrier centred at $z_B$. Continuity of $u$ and $s$ at $z=d_A/2$ requires

$$\sin\tfrac a2=-\beta\sin\tfrac b2,\qquad Z_A\cos\tfrac a2=\beta Z_B\cos\tfrac b2 .$$

Dividing the first equation by the second gives

$$\tan\tfrac a2=-\zeta\tan\tfrac b2\quad\text{(even strain)}. \tag{2}$$

With cosines in place of sines the conditions are $\cos\frac a2=\beta\cos\frac b2$ and $-Z_A\sin\frac a2=\beta Z_B\sin\frac b2$, so that

$$\tan\tfrac a2=-\zeta^{-1}\tan\tfrac b2\quad\text{(odd strain)}.$$

A stress that is uniform in each well couples to the strain integrated over the well. This integral vanishes for odd strain, so a uniform pump drives the even mode alone.

The order of the two modes follows from a small impedance contrast. The transit time of a period is $T=5/4.7+3/5.7=1.590$ ps. Without contrast the folded mode would lie at $f_0=1/T=0.629$ THz, where $a+b=2\pi$. Set $a+b=2\pi+\delta$. Then $\tan(a/2)=-\tan(b/2-\delta/2)$, and (2) becomes $\tan(b/2-\delta/2)=\zeta\tan(b/2)$. To first order in $\delta$ and $\zeta-1$,

$$-\frac{\delta}{2\cos^2(b/2)}=(\zeta-1)\tan\tfrac b2\quad\Rightarrow\quad \delta=-(\zeta-1)\sin b .$$

Here $\zeta=24.91/21.66=1.150$ and $b=2\pi(0.526/1.590)=2.08$, so $\delta=-0.13$. The even mode is lowered by $0.13/(2\pi T)=0.013$ THz. The full conditions give

$$f_{\rm even}=0.617\ \text{THz}\;(20.6\ \text{cm}^{-1}),\qquad f_{\rm odd}=0.641\ \text{THz}.$$

The central line is thus expected at the lower edge of a minigap of width $\Delta=0.0244$ THz, not at its middle.

### 2. Folded modes at twice the probe wavevector

The layers are much thinner than the light wavelength, so the mean permittivity sets the optical index:

$$\bar n=\sqrt{\frac{5(3.7)^2+3(3.0)^2}{8}}=3.454,\qquad 2k=\frac{4\pi\bar n}{800\ \text{nm}}=0.0543\ \text{nm}^{-1}.$$

To solve (1) near the gap, write it as

$$\cos qd=\cos(a+b)-\eta\sin a\sin b,\qquad \eta=\frac{(\zeta-1)^2}{2\zeta}.$$

Put $a+b=2\pi+x$ with $x=2\pi T(f-f_0)$. For small $x$ and $qd$, both cosines may be expanded to second order. Because $\eta$ is already of second order, $a\approx2\pi-b$ may be used in its factor, which gives $\sin a\sin b\approx-\sin^2b$. Then

$$-\tfrac12(qd)^2=-\tfrac12x^2+\eta\sin^2b\quad\Rightarrow\quad x^2=(qd)^2+2\eta\sin^2b .$$

Dividing by $(2\pi T)^2$ and using $\bar v=d/T=5.03$ nm/ps,

$$f_\pm=f_m\pm\sqrt{\left(\frac{\Delta}{2}\right)^2+\left(\frac{\bar vq}{2\pi}\right)^2},\qquad \frac{\Delta}{2}=\frac{(\zeta-1)|\sin b|}{2\pi T\sqrt\zeta}. \tag{3}$$

At this order $f_m=f_0$; the midpoint of the two computed edges, 0.6290 THz, serves here. At $q=2k$ the second term under the root is $(5.031\times0.05426/2\pi)^2=(0.0434)^2$ THz², so the root is $\sqrt{0.0122^2+0.0434^2}=0.0451$ THz. Hence

$$f_-=0.584\ \text{THz}\;(19.5\ \text{cm}^{-1}),\qquad f_+=0.674\ \text{THz}\;(22.5\ \text{cm}^{-1}).$$

The full relation (1) gives the same values to these digits. The side lines lie 0.033 THz below and 0.057 THz above the central line. The triplet is unequally spaced because its central member is a gap edge.

### 3. What generates and what detects each line

Let the pump add a stress $-P(z)$ at $t=0$:

$$\rho\ddot u=\partial_z\left(C\,\partial_zu-P\right),\qquad C=\rho v^2 .$$

Expand $u=\sum_nU_n\varphi_n$ in the free modes, with $\int\rho\,\varphi_m^*\varphi_n\,dz=\delta_{mn}$. Multiply by $\varphi_n^*$ and integrate by parts. The boundary terms vanish, since the total stress is zero at a free surface, and

$$\ddot U_n+\omega_n^2U_n=P_n,\quad P_n=\int P\,\partial_z\varphi_n^*\,dz\quad\Rightarrow\quad U_n=\frac{P_n}{\omega_n^2}\left(1-\cos\omega_nt\right).$$

For detection, a slice with permittivity change $\delta\varepsilon$ reflects light with the round-trip phase $2kz$, so $\delta r\propto i\int\delta\varepsilon\,e^{2ikz}dz$. If the front reflection amplitude $r_0$ is real and reflection from the substrate is ignored, then

$$\Delta R=2r_0\,\mathrm{Re}\,\delta r\propto-\int\delta\varepsilon\,\sin(2kz)\,dz .$$

With $\delta\varepsilon$ proportional to the strain in the wells, each mode contributes a detector overlap times a pump overlap.

For a Bloch mode the strain in period $m$ is $e^{iqmd}$ times that in period 0. Ignore the small variation of the pump envelope and of the optical phase inside a well. The overlaps then contain the sums

$$G(q)=\sum_{m=0}^{N-1}e^{-(1/\ell+iq)md},\qquad D(q)=\sum_{m=0}^{N-1}e^{i(2k+q)md}.$$

The sine kernel also contains the term with $-2k$, and modes at $\pm q$ have equal frequency, so the sign of $q$ does not affect the line position.

Generation: for $d\ll\ell\ll Nd$ and $|q|d\ll1$, $G(q)\approx[d(1/\ell+iq)]^{-1}$. Therefore

$$\frac{|G(2k)|}{|G(0)|}\approx\frac1{\sqrt{1+(2k\ell)^2}}=\frac1{\sqrt{1+16.3^2}}\approx\frac1{16}.$$

Detection: $|D(-2k)|=N=130$, while

$$|D(0)|=\left|\frac{\sin(Nkd)}{\sin(kd)}\right|\le\frac1{\sin0.217}=4.6 .$$

The assignment is therefore true as a statement about resonance. The central line is resonantly generated and weakly detected; the side lines are resonantly detected and weakly generated. One factor peaked in $q$ is enough to make a line, but neither may vanish, because the weight contains the product $GD$.

The limit of a periodic ring with uniform pumping shows this. For $1/\ell=0$ and $q=2\pi j/(Nd)\ne0$, the sum $G(q)$ vanishes and there are no side lines. If $2k$ is also an allowed ring wavevector, $D(0)=0$ and the central line is absent too. In the real geometry, pump decay and the surface relax wavevector conservation.

### 4. The finite stack

The sums explain the origin of the lines but do not give their heights: they leave out the mixing of $q$ and $-q$ at the surface and the loss of waves to the substrate. The elastic equation was therefore solved in time for the stack on its substrate, and the signal was weighted with a Hann window of 240 ps. Such a window gives a line a width of about $2/240$ ps $=0.0083$ THz.

| | lower | central | upper |
|---|---|---|---|
| predicted (THz) | 0.584 | 0.617 | 0.674 |
| finite stack (THz) | 0.584 | 0.616 | 0.674 |
| strength / central | 3.1 | 1 | 0.45 |
| one well pumped | 80 | 1 | 31 |
| one well probed | 0.005 | 1 | below 0.001 |

The last two rows, also relative to the central line, separate the two causes. Pumping the surface well alone makes generation broad in $q$, and the side lines dominate. Restoring the full pump but detecting the strain in the eleventh well alone removes the selection at $2k$, and the central line dominates. The size of that last contrast also reflects the window: the front from the surface passes this well after about $80/5.03=16$ ps, when the window weight is only $\sin^2(16\pi/240)=0.04$. Deeper in the stack the contrast is smaller: in the 91st well the spectrum at the lower line's frequency reaches about 0.37 of the central strength. The central peak is broader there and its flank contributes to this value, so it does not show a resolved side line.

Changing the probe from 700 to 900 nm, with the optical indices held fixed and absorption ignored, moves the side lines from 0.578 and 0.680 THz to 0.589 and 0.669 THz. The central line stays at 0.616 THz.

Part of the inequality of the side lines follows from (3). Its square root is that of a two-level problem in which the even and odd zone-centre modes, separated by $\Delta$, are coupled by $\bar vq/2\pi$. The even fraction is $\frac12(1\pm0.0122/0.0451)$, or 0.64 on the lower branch and 0.36 on the upper. Pump and probe both act mainly through the even part, which favours the lower line by 1.7. The factor $1/\omega_n^2$ in $U_n$ adds $(0.674/0.584)^2=1.33$, giving 2.3. The overlaps of the exact Bloch modes over one well, which include the phase change $qd_A$ across it, give 2.5. The computed ratio for the stack is $3.06/0.454=6.7$. These estimates leave out the surface; the remaining factor of about 2.7 is not derived here.

**A thinner stack.** Sound crosses 130 periods in 207 ps, most of the window. With 65 periods it crosses in 103 ps, before the window reaches its maximum at 120 ps. Pump depth and window being unchanged, the highest spectral point near the central line then lies at 0.609 THz, 0.008 THz below the gap edge, and a second maximum of nearly equal height lies at 0.618 THz; the side lines shift by 0.001 and 0.003 THz. The cause of these shifts is not established here. Reading the central peak as the gap edge is unsafe for such a stack.

**Real samples.** Periods of several nanometres and folded modes below or near 1 THz are realistic for GaAs/AlAs. Some of the model's assumptions matter more for the strengths than for the frequencies. The substrate reflects the probe with amplitude $r_b=0.034$, so the squared light field gains a depth-independent term of size $2r_b$, which detects $q=0$ by forward scattering. Added at full weight and with positive sign, this term raises the central line by a factor of 6.1 and changes the side lines by about 0.1%. Its actual weight depends on the optical phase across the stack. With the full layered optical field and fixed indices, the lower line is 3.4 times as strong as the central one at 800 nm, but only about equal to it at 790 nm and 0.8 times as strong at 810 nm. The strengths in the table thus describe a probe without substrate reflection; in a real sample the central line may be detected mainly through that reflection. A barrier photoelastic response 0.3 times that of the wells reduces all three strengths by about 30%. The unabsorbed probe is a further idealization. A finite-well estimate puts the lowest optical transition of a 5 nm GaAs well near 1.55 eV (800 nm) at room temperature and near 1.65 eV (750 nm) at low temperature. At room temperature the 800 nm probe is therefore close to resonance, and a 700 nm probe is absorbed in either case. Absorption and a complex photoelastic response then alter the sine kernel, and with it the strengths of the lines. For example, a factor $e^{-z/(400\ \text{nm})}$ in the kernel reduces the lower line from 3.1 to 0.8 times the central one, while the line widths remain close to that set by the window.

The frequencies are less sensitive. Atomic discreteness, estimated from a nearest-neighbour chain with alternating atomic masses, lowers the central line by roughly 0.0004 THz (the 0.0012 THz in the numerical output treats each Ga–As pair as a single mass, which overstates the effect). Heating by 50 K, with a rough velocity coefficient, lowers it by about 0.0015 THz. By $f_0=1/T$, a 1% error in both layer thicknesses shifts the triplet's centre by 0.006 THz, more than either effect. The rough material constants matter too: with densities of 5.317 and 3.73 g/cm³ and velocities of 4.73 and 5.65 nm/ps for GaAs and AlAs, the lower gap edge moves to 0.615 THz and the gap widens to 0.031 THz. The remaining estimates are in the numerical output.

## Numbers as computed

```
GaAs, AlAs thickness: 5.0, 3.0 nm; periods 130; L = 1040.0 nm
GaAs, AlAs density: 5.3, 3.8 g/cm^3
GaAs, AlAs sound velocity: 4.7, 5.7 nm/ps
GaAs, AlAs refractive index: 3.7, 3.0; mean 3.4542
pump: 590.0 nm = 2.101 eV, depth 300.0 nm
probe: 800.0 nm = 1.550 eV
impedance ratio zeta: 1.1500
transit time per period: 1.5901 ps
mean sound velocity: 5.0310 nm/ps
folding frequency without gap: 0.6289 THz
strain-even edge: 0.6168 THz = 20.574 cm^-1
strain-odd edge: 0.6412 THz; gap 0.0244 THz
probe 2k: 0.05426 nm^-1; 2kd = 0.4341 rad
2k times pump depth: 16.28
lower side line: 0.5839 THz = 19.478 cm^-1
upper side line: 0.6741 THz = 22.485 cm^-1
two-wave side lines: 0.5839  0.6741 THz
time window (Hann): 240.0 ps; line width 0.0083 THz
phonon crossing time L/v: 206.7 ps
Order in the rows below: lower, central, upper
simulated lines: 0.5838  0.6164  0.6740 THz
strength / central: 3.055  1.000  0.454
two minima / central: 0.004  0.002
probe 700 nm, dispersion: 0.5780  0.6168  0.6801 THz
probe 700 nm, simulated:  0.5778  0.6164  0.6800 THz
probe 800 nm, dispersion: 0.5839  0.6168  0.6741 THz
probe 800 nm, simulated:  0.5838  0.6164  0.6740 THz
probe 900 nm, dispersion: 0.5886  0.6168  0.6695 THz
probe 900 nm, simulated:  0.5886  0.6164  0.6694 THz
one-well pump, strength / central: 79.861  1.000  30.809
one-well probe, strength / central: 0.005  1.000  0.000
65 periods: crossing 103.4 ps, v/L = 0.0097 THz
65 periods, highest points near lines: 0.5848  0.6092  0.6768 THz
65 periods, minus dispersion: 0.0009  -0.0076  0.0027 THz
Neglected effects (strength with effect / without)
probe reflection at substrate, amplitude: 0.0344
reflected probe, largest in-phase term: 0.999  6.056  1.001
barrier photoelastic response 0.3 of well: 0.706  0.699  0.691
substrate response, 700 nm probe decay: 1.000  1.001  1.000
layered optics, relative shift of 2k: 1.67e-05
atomic spacing 0.28 nm, frequency lowered by about 0.0012 THz
100 fs pulse, amplitude factor per pulse: 0.987
amplitude lifetime 200 ps, added width: 0.0016 THz
heating 50 K at 5e-05 per K, shift: -0.0015 THz
pump fraction reaching substrate: 0.031
pump stress 0.01 GPa, static strain scale: 8.54e-05
```
